Always stable predictor-corrector: coefficients and corrector weight derived two ways

In molecular dynamics with a self-consistent field, the converged electronic variable y*(t), a density matrix or a set of induced dipoles, depends on the nuclear positions at time t and not on the velocities. It is therefore even under time reversal: a trajectory run backwards meets the same values of y* in the opposite order. An approximation built from earlier steps of length h by a linear rule has dimensionless coefficients, so for a motion of angular frequency Ω its error is a series in θ = Ωh. Reversal sends h to −h. Even powers of h survive this operation and change the in-phase response. Odd powers change sign, so they are a lag or a lead, and a force computed from a lagging variable does net work over a closed cycle. Symmetry thus fixes how m free coefficients are spent to give the lag, and with it the part of the energy drift that the lag causes, the highest order as h → 0: one makes the rule reproduce a constant, the other m − 1 remove the odd powers h, h³, …, h^(2m−3), and no even power is removed. With m = k + 2 the error is of order h², its first odd term is of order h^(2k+3), and the coefficients, like the largest weight that is stable for every real Jacobian eigenvalue in (−1, 1), are pure numbers that depend on k alone.

**The scheme and the result**

Let M_n be one SCF iteration at the geometry of step n, with fixed point y*_n. Kolafa's always stable predictor-corrector (ASPC) is

p_n = Σ_{j=1..m} B_j y_{n−j},
y_n = ω M_n(p_n) + (1 − ω) p_n.

With C(a,b) the binomial coefficient (zero for b < 0) and N = C(2m−2, m−1) = C(2k+2, k+1), the result is

B_j = (−1)^(j+1) j C(2k+4, k+2−j) / N,  ω = (k+2)/(2k+3).

The statement about ω needs conditions. It is the largest weight that is stable for every real eigenvalue λ in (−1, 1) of a frozen Jacobian of M, with the nuclear motion prescribed. Contractivity alone does not suffice.

Both derivations use the linearized error equation. Let J be the Jacobian of M_n at y*_n, taken as independent of n, and e_n = y_n − y*_n. Then M_n(p_n) = y*_n + J(p_n − y*_n), and the corrector gives e_n = [(1 − ω) + ωJ](p_n − y*_n). Along an eigenvector of J with eigenvalue λ,

e_n = ξ [ Σ_j B_j e_{n−j} + Σ_j B_j y*_{n−j} − y*_n ],  ξ = 1 − ω + ωλ.

Without the source terms, e_n = zⁿ solves this if

1 = ξ Σ_j B_j z^(−j).

The scheme is stable when all m roots have |z| < 1 for every eigenvalue. If J is not diagonalizable, a triangular form of J gives the same roots.

**First derivation: moments in the time domain**

With D = d/dt, Taylor expansion of a smooth history gives

Σ_j B_j y(t − jh) = Σ_p [(−h)^p / p!] μ_p D^p y(t),  μ_p = Σ_j B_j j^p.

The scheme sees the past through this operator and in no other way. If μ₀ = 1 and the odd moments up to μ_(2k+1) vanish, then p = y + (even powers of hD acting on y) + O(h^(2k+3)). Insert y = y* + h y₁ + h² y₂ + … into y = ωM(p) + (1 − ω)p. At each order the unknown term is multiplied by 1 − [(1 − ω) + ωJ] = ω(1 − J), which is invertible for ω ≠ 0 and λ ≠ 1, and its source is a product of lower terms and powers of h from the operator. Below h^(2k+3) these powers are even, so by induction the odd terms vanish below that order. The argument holds for nonlinear, time-dependent M, as a formal series for the slow solution; it says nothing about transients.

The odd conditions read Σ_j (jB_j)(j²)^r = 0 for r = 0, …, m−2. Put x_j = j². The matrix x_j^r has m − 1 rows, and any m − 1 of its columns form a Vandermonde matrix with distinct nodes, so the solutions form a line. Lagrange interpolation finds it. A polynomial f of degree at most m − 1 equals Σ_j f(x_j) Π_{i≠j} (x − x_i)/(x_j − x_i), and its coefficient of x^(m−1) is Σ_j f(x_j)/Π_{i≠j}(x_j − x_i). For f = x^r this is 0 when r ≤ m−2 and 1 when r = m−1. Hence

jB_j = c / Π_{i≠j}(j² − i²),  μ_(2m−1) = c.

The product splits in two. The differences give Π_{i≠j}(j − i) = (j−1)! (−1)^(m−j) (m−j)!. The sums run over j+1, …, j+m without 2j, so Π_{i≠j}(j + i) = (m+j)!/(j! 2j). Since (j−1)!/j! = 1/j,

Π_{i≠j}(j² − i²) = (−1)^(m−j) (m−j)! (m+j)! / (2j²).

Using (−1)^(m−j) = (−1)^(m−1)(−1)^(j+1) and C(2m, m−j) = (2m)!/[(m−j)!(m+j)!],

B_j = c′ (−1)^(j+1) j C(2m, m−j),  c′ = 2c(−1)^(m−1)/(2m)!.

The condition μ₀ = 1 gives c′ = 1/S_m with S_m = Σ_j (−1)^(j+1) j C(2m, m−j). From the factorials, C(2m−1, m−j) = C(2m, m−j)(m+j)/(2m) and C(2m−1, m−j−1) = C(2m, m−j)(m−j)/(2m). Their difference yields

j C(2m, m−j) = m [C(2m−1, m−j) − C(2m−1, m−j−1)].

Pascal's rule C(M,i) = C(M−1,i) + C(M−1,i−1) makes the alternating sum telescope: Σ_{i=0..n}(−1)^i C(M,i) = (−1)^n C(M−1,n). In the first term set i = m−j, which runs to m−1 with (−1)^(j+1) = (−1)^(m−1)(−1)^i; the sum is C(2m−2, m−1) = N. In the second set i = m−j−1, which runs to m−2 with (−1)^(j+1) = (−1)^m(−1)^i; the sum is C(2m−2, m−2) = N(m−1)/m. So

S_m = m[N − N(m−1)/m] = N.

This is nonzero, so the solution is unique, and c′ = 1/N is the stated formula. The first odd moment left is μ_(2k+3) = c = (−1)^(k+1)(2m)!/(2N) = (−1)^(k+1)(2k+3)! m/N, which is not zero.

For the second moment write j² = m² − (m−j)(m+j) and note (m−j)(m+j)C(2m, m−j) = 2m(2m−1)C(2m−2, m−1−j). Then Nμ₂ = m²S_m − 2m(2m−1)S_(m−1), and S_m/S_(m−1) = (2m−2)(2m−3)/(m−1)² = 2(2m−3)/(m−1). Therefore

μ₂ = m² − m(2m−1)(m−1)/(2m−3) = m[(2m² − 3m) − (2m² − 3m + 1)]/(2m−3) = −(k+2)/(2k+1).

It is nonzero for every k and tends to −1/2 at large k, so a longer history does not raise the order of accuracy. For k = 1, N = 6 and B = (15, −12, 3)/6 = (5/2, −2, 1/2), with μ₂ = 5/2 − 8 + 9/2 = −1 and μ₅ = (−1)²·120·3/6 = 60.

For the weight, consider q(z) = 1 − ξΣB_j z^(−j) on the real axis, where q → 1 as |z| → ∞. At z = 1, q = 1 − ξ, so ξ > 1 forces a root z > 1. At z = −1 the signs of B_j and (−1)^j combine to −|B_j|, and the difference identity telescopes without signs:

Σ_j j C(2m, m−j) = m C(2m−1, m−1) = (2m−1) N,

because C(2m−1, m−1) = N(2m−1)/m. Thus q(−1) = 1 + (2k+3)ξ, and ξ < −1/(2k+3) forces a root z < −1, an error that alternates in sign and grows. At the two end points a root lies on the unit circle and does not decay. Stability requires −1/(2k+3) < ξ < 1. For λ in (−1, 1) and ω > 0, ξ fills the open interval (1 − 2ω, 1), so the requirement is

1 − 2ω ≥ −1/(2k+3),  that is  ω ≤ (2k+4)/[2(2k+3)] = (k+2)/(2k+3).

This shows that no larger weight can work. It does not show that this one does, since complex roots have not been examined.

**Second derivation: the symbol in the frequency domain**

Apply the predictor to y_n = e^(iθn). It returns P(θ)e^(iθn) with

P(θ) = Σ_j B_j e^(−ijθ),  −Im P = Σ_j B_j sin jθ.

Reversal sends θ to −θ and P to its complex conjugate, so Im P is the irreversible part, and it should vanish at θ = 0 to the highest order that m coefficients allow. The recurrence sin(j+1)θ = 2cosθ sin jθ − sin(j−1)θ shows that sin jθ = sinθ times a polynomial of degree j − 1 in cosθ. With u = 2 − 2cosθ, the sums ΣB_j sin jθ are then in one-to-one correspondence with functions sinθ Q(u), Q a polynomial of degree at most m − 1. Since u = θ² + O(θ⁴), a lowest term u^r in Q gives θ^(2r+1). The highest possible order is r = m − 1, which leaves one choice up to a factor a:

Σ_j B_j sin jθ = a sinθ u^(m−1) = a θ^(2k+3) + …

To read off the B_j, write u = −e^(−iθ)(1 − e^(iθ))², so u^m = (−1)^m e^(−imθ)(1 − e^(iθ))^(2m). The binomial term with index m + j gives

u^m = Σ_{j=−m..m} (−1)^j C(2m, m−j) e^(ijθ) = C(2m, m) + 2Σ_{j≥1}(−1)^j C(2m, m−j) cos jθ.

Differentiating with du/dθ = 2 sinθ gives 2m sinθ u^(m−1) = 2Σ(−1)^(j+1) j C(2m, m−j) sin jθ, so B_j = (a/m)(−1)^(j+1) j C(2m, m−j).

The normalization follows from an average, ⟨f⟩ = (1/π)∫₀^π f dθ, for which ⟨cos jθ⟩ = 0 when j ≥ 1 and hence ⟨uⁿ⟩ = C(2n, n). One has sinθ cot(θ/2) = 1 + cosθ, and

[sin(j+1)θ − sin jθ] cot(θ/2) = 2cos((j+½)θ) cos(θ/2) = cos(j+1)θ + cos jθ,

whose average is zero, so ⟨sin jθ cot(θ/2)⟩ = 1 for every j ≥ 1. The substitution θ → π − θ turns this into ⟨sin jθ tan(θ/2)⟩ = (−1)^(j+1). Multiply the defining equation by cot(θ/2), use 1 + cosθ = 2 − u/2 and C(2m, m) = 2N(2m−1)/m, and average:

1 = P(0) = a[2N − N(2m−1)/m] = aN/m,  so a = m/N.

This reproduces the coefficients. Multiplying by tan(θ/2) instead, with sinθ tan(θ/2) = u/2,

−P(π) = Σ_j(−1)^(j+1)B_j = (a/2) C(2m, m) = 2m − 1 = 2k + 3.

The characteristic polynomial z^m − ξΣB_j z^(m−j) is monic, so its roots move continuously with ξ, and at ξ = 0 they are all at the origin. A root can leave the unit disc only by passing through some z = e^(iθ), where ξP(θ) = 1. For real ξ this needs real P(θ). But

Im P(θ) = −(m/N) sinθ (2 − 2cosθ)^(k+1)

is strictly negative for 0 < θ < π and positive for −π < θ < 0. What remains is θ = 0, where ξ = 1, and θ = π, where ξ = −1/(2k+3). Between these two values no root reaches the circle, so the whole interval is stable, and every weight 0 < ω ≤ (k+2)/(2k+3) is stable for all real λ in (−1, 1). The property that maximizes the order of reversibility also removes every crossing at intermediate frequency.

The symbol also gives the steady response. For y*_n = e^(iθn) and y_n = T e^(iθn), the linearized corrector reads T = ξPT + (1 − ξ), so

T = (1 − ξ)/(1 − ξP),  Im T = ξ(1 − ξ) Im P / |1 − ξP|².

At small θ, Re P = 1 + βθ² with β = −μ₂/2 = (k+2)/[2(2k+1)], and to leading order

Re T − 1 = βθ² ξ/(1 − ξ),  Im T = −(m/N) θ^(2k+3) ξ/(1 − ξ).

Here ξ/(1 − ξ) = 1/[ω(1 − λ)] − 1 falls as ω grows, so for modes whose ξ is still positive at ω = (k+2)/(2k+3), that is λ > −(k+1)/(k+2), both leading-order errors are smallest at this largest safe weight. The comparison holds among weights for which βθ²ξ is small against 1 − ξ, the condition for the leading-order forms. That is the reason to sit at the upper end. For a more negative λ both errors vanish at the smaller weight ω = 1/(1 − λ), where ξ = 0. If the lowest eigenvalue is known, ξ > −1/(2k+3) allows any ω below

ω_c = (2k+4)/[(2k+3)(1 − λ_min)].

**Comparison of the assumptions**

The first derivation assumes smoothness in time and an invertible ω(1 − J). It does not assume linearity for the reversibility statement, and it delivers μ₂ and μ_(2k+3) directly. Its stability part looks at two real points and gives a necessary condition. The second derivation treats the predictor at every frequency up to θ = π without expansion in h, but whatever it says about the full scheme assumes a linear map with constant J. It supplies sufficiency, and it shows where reality of λ enters: in the demand that P be real. The two sets of conditions on B_j are the same, since the Taylor coefficients of ΣB_j sin jθ are the odd moments; matching the first surviving one, (−1)^(m−1)μ_(2m−1)/(2m−1)! = m/N, agrees with the value of c. Neither derivation covers a Jacobian that changes appreciably within m steps, or the feedback of y on the nuclei.

The numerical output below lists the coefficients from exact solution of the moment equations and, from root moduli, bisected largest weights of 0.6666667, 0.6000000, 0.5714286 and 0.5555556 for k = 0 to 3, equal to 2/3, 3/5, 4/7 and 5/9.

**Two ways the result fails**

For complex ξ a root lies on the circle when ξ = 1/P(θ), a closed curve that is bounded because P has no zero for real θ. It comes near ξ = 1 only for small θ, since P = 1 at θ = 0 alone, and there 1/P = 1 − βθ² + i(m/N)θ^(2k+3) to leading order in each part. This is a cusp along the real axis, of half-width proportional to (1 − Re ξ)^(k+3/2). A point close to 1 and outside the cusp can be joined to the real axis at ξ > 1 by a small arc that avoids the curve, so it shares the instability found there. For λ just inside the unit circle at small angle φ, Im ξ ≈ ωφ and 1 − Re ξ ≈ ωφ²/2, where the half-width is of order φ^(2k+3), smaller than ωφ. Hence for each ω > 0 some contractive map is unstable. The effect is not confined to that corner. A plane map that rotates by a right angle and shrinks by 0.6 has λ = ±0.6i; with k = 1 and ω = 0.6 the iterated error grows by 1.278 per step, equal to the largest root modulus. For λ = 0.99i and ω = 0.1 the modulus is 1.204.

For feedback, take a unit mass with energy ½κx² − γxy + ½γy², so y* = x, the force is −κx + γy and Ω² = κ − γ. Let the iteration be M_n(y) = x_n + λ(y − x_n), used with ω = (k+2)/(2k+3). The Verlet step with x_n = zⁿ gives z − 2 + 1/z = −h²(κ − γT). Set z = e^(i(θ+iη)), so the amplitude changes by e^(−η) per step. The left side is 2cos(θ + iη) − 2, with imaginary part −2 sinθ sinh η. To first order in η, Im T(θ + iη) = Im T + η Re T′. Therefore

η = −h²γ Im T / (2 sinθ + h²γ Re T′) ≈ (γm/2N) [ξ/(1 − ξ)] Ω^(2k+2) h^(2k+4).

For small h, ξ > 0 damps the motion in this model and ξ < 0 makes it grow, at a rate η/h of order h^(2k+3). With κ = 1.3, γ = 0.3, Ω = 1, k = 1, m/N = 1/2 and h = 0.1, the case λ = 0.5 has ξ = 0.7 and η/h ≈ 0.3·0.25·(0.7/0.3)·10⁻⁵ = 1.75·10⁻⁶, against 1.773·10⁻⁶ from the eigenvalue of the full step matrix. The case λ = −0.9 has ξ = −0.14 and η/h ≈ 0.3·0.25·(−0.14/1.14)·10⁻⁵ = −9.21·10⁻⁸, against −9.20·10⁻⁸. The unexpanded formula was tested to 0.1% of η. Halving h gives orders 3.03, 5.01 and 7.01 for λ = 0.5 and k = 0, 1, 2. The coupled motion at ξ < 0 is weakly unstable although the error recursion is stable. This order of the drift is shown for the linear model only, where the even error of order h² merely shifts the frequency. Reversibility does not imply energy conservation in general. In a chaotic two-dimensional model whose coupling depends on a second coordinate, the spread of the energy over trajectories grows with time, scales as h², and is about the same for k = 2 and k = 3.

**Real spectrum of the Roothaan map**

For closed-shell Hartree-Fock with real orbitals, let y be the density matrix D and M the step: build F = h + G[D], G[D]_pq = Σ_rs D_rs[(pq|rs) − ½(pr|qs)], diagonalize, and form D′ = 2Σ_i C_iC_iᵀ from the lowest orbitals. G is linear, so M is defined for the non-idempotent predicted D. With a gap, Δ_ai = ε_a − ε_i > 0 for virtual a and occupied i, and first-order perturbation theory gives δC_i = Σ_a C_a κ′_ai with κ′_ai = −δF_ai/Δ_ai, so δD′ = 2Σκ′_ai(C_aC_iᵀ + C_iC_aᵀ). The range of J consists of such rotations, and an eigenvector with λ ≠ 0 lies in the range. For an input with δD_bj = δD_jb = 2κ_bj in the orbital basis,

δF_ai = Σ_bj K_ai,bj κ_bj,  K_ai,bj = 4(ai|bj) − (ab|ij) − (aj|bi).

So J = −Δ⁻¹K on rotations, which is similar to the symmetric matrix −Δ^(−1/2)KΔ^(−1/2). The spectrum is real, and the remaining eigenvalues are zero.

**Worked example: NaCl(g)**

The level is RHF/6-31G, with 26 basis functions and 14 occupied orbitals. It omits electron correlation and polarization functions and serves as a realistic SCF map, not as a prediction of spectroscopic constants. The minimum is at 4.599 bohr (2.434 Å), with harmonic wavenumber 340 cm⁻¹ and period 98.2 fs. The symmetric matrix gives λ_min = −0.35502 and λ_max = 0.49811, and a finite-difference Jacobian of the full map gives the same five digits. These digits belong to this basis only. With 6-31G* and def2-TZVP the minimum moves to about 4.53 and 4.505 bohr and the wavenumber to about 358 and 360 cm⁻¹. At 4.49 bohr these bases give λ_min = −0.351 and −0.395 and λ_max = 0.489 and 0.491, so the k = 2 threshold ω_c found below would be 0.846 and 0.819. All eigenvalues lie inside (−1, 1), so the plain Roothaan iteration converges near the solution. This concerns the spectral radius of J; it does not bound the Frobenius norm of the error after a single step, which can grow.

For k = 2, ω = 4/7 = 0.5714 places ξ between 1 − 0.5714·1.35502 = 0.2257 and 1 − 0.5714·0.50189 = 0.7132, well inside (−1/7, 1). The threshold is ω_c = 8/(7·1.35502) = 0.84342. At 0.97ω_c = 0.81812, ξ = 1 − 0.81812·1.35502 = −0.10857, and a perturbation along the λ_min mode in the nonlinear iteration at fixed geometry shrinks by 0.8640 per step. At 1.03ω_c = 0.86873, ξ = −0.17714 and it grows by 1.1277 per step. Both factors match the root moduli. At ω = 1, ξ = λ_min lies below −1/7 and the root modulus is 1.7265: started near the solution, the predictor followed by one unmixed SCF step moves away from it, although repeating that step alone converges.

The bond length was then prescribed as R_e + A cos θn with A = 0.002 bohr. If D₁ is the cosine amplitude of the converged density matrix in the atomic-orbital basis, the steady error has cosine amplitude (Re T − 1)D₁ and sine amplitude −(Im T)D₁, with ξ replaced by the matrix (1 − ω) + ωJ. Errors are Frobenius norms relative to that of D₁. At 32 steps per period (h = 3.07 fs, θ = 0.1963) the simulated values are:

k = 0: even 3.94·10⁻², odd 8.33·10⁻³
k = 1: even 2.47·10⁻², odd 1.84·10⁻⁴
k = 2: even 2.10·10⁻², odd 3.05·10⁻⁶

They were tested against the matrix T to 1% of each amplitude, here and at 16 steps per period. From k = 0 to k = 2 the even error falls by a factor 1.9 and the odd error by about 2700.

The apparent odd orders between 16 and 32 steps are 3.48, 5.32 and 7.23, above 3, 5 and 7; for k = 1, log₂(7.389·10⁻³/1.845·10⁻⁴) = 5.32. T reproduces them, and the factor |1 − ξP|⁻² is of the right size to account for the excess. For the λ_max mode at k = 1, ξ = 0.6989, and Re P = (5/2)cosθ − 2cos2θ + (1/2)cos3θ is 1.0868 at θ = 0.3927 and 1.0199 at θ = 0.1963. Then 1 − ξ Re P is 0.2404 and 0.2872, while |ξ Im P| is at most 0.0031 and negligible in the modulus, so the factor adds 2 log₂(0.2872/0.2404) = 0.51. The factor sinθ u²/θ⁵ ≈ 1 − θ²/3 removes log₂(0.987/0.949) = 0.06. This mode alone would give an excess of about 0.45. It is one of a degenerate pair that is not totally symmetric and has no component in D₁. The highest mode present in D₁, λ = 0.480 (ξ = 0.688), carries 0.39 of its norm and gives an excess of 0.43. A mode with λ = 0 (ξ = 0.4) has 1 − ξ Re P = 0.5653 and 0.5920, which adds only 0.13 and leaves an excess below 0.1. The observed 0.32 for the mixture of modes in D₁ lies between the values for λ = 0 and λ = 0.480. For h = 1 fs (θ = 0.0640) the formula, not a simulation, gives even errors of 4.1·10⁻³, 2.5·10⁻³ and 2.1·10⁻³ and odd errors of 2.6·10⁻⁴, 6.5·10⁻⁷ and 1.1·10⁻⁹.

Higher k has a cost in the decay of transients. The largest root modulus rises from 0.8157 through 0.9205 to 0.9657, so at long times a disturbance falls by a factor e every −1/ln 0.8157 = 4.9 steps at k = 0 and every −1/ln 0.9657 = 29 steps at k = 2. These figures are set by the λ_max pair; for a disturbance with the symmetry of the bond stretch the slowest mode is λ = 0.480, with 4.7 and 26.5 steps. For k = 0 the equation z² − 2ξz + ξ = 0 has complex roots for 0 < ξ < 1, with |z| = √ξ = √0.6654 = 0.8157. For general k and ξ near 1, the condition ξP(θ + iη) = 1 gives βθ² = (1 − ξ)/ξ from its real part and Im P + 2βθη = 0 from its imaginary part, so η = (m/N)θ^(2k+2)/(2β) at leading order. In that limit the small Im P that suppresses the lag of the physical motion also weakens the damping of the free oscillation of the error. The expansion does not apply at ξ ≈ 0.7, where θ is of order 1: it gives η = 0.25, 0.37 and 0.25 for k = 0, 1, 2, against −ln|z| = 0.20, 0.083 and 0.035, so the moduli quoted above rest on the numerical roots alone.

Computed values

```
k=0: B=[2, -1], sumBj^2=-2, sumBj^3=-6, P(pi)=-3
k=1: B=[5/2, -2, 1/2], sumBj^2=-1, sumBj^5=60, P(pi)=-5
k=2: B=[14/5, -14/5, 6/5, -1/5], sumBj^2=-4/5, sumBj^7=-1008, P(pi)=-7
k=3: B=[3, -24/7, 27/14, -4/7, 1/14], sumBj^2=-5/7, sumBj^9=25920, P(pi)=-9
k=0: bisected w_max=0.6666667, (k+2)/(2k+3)=0.6666667
k=1: bisected w_max=0.6000000, (k+2)/(2k+3)=0.6000000
k=2: bisected w_max=0.5714286, (k+2)/(2k+3)=0.5714286
k=3: bisected w_max=0.5555556, (k+2)/(2k+3)=0.5555556
complex lam=0.6i, k=1, w=0.60: growth/step=1.277973, root radius=1.277973
complex lam=0.99i, k=1, w=0.1: root radius=1.203728
oscillator: kappa=1.3, gamma=0.3, Omega=1.000 (model units)
 k=0 lam=0.5: xi=0.6667, eta/h=3.0843e-04 (h=0.1), 3.7763e-05 (h=0.05), order=3.030
 k=0 lam=-0.9: xi=-0.2667, eta/h=-3.1486e-05 (h=0.1), -3.9445e-06 (h=0.05), order=2.997
 k=1 lam=0.5: xi=0.7000, eta/h=1.7726e-06 (h=0.1), 5.4863e-08 (h=0.05), order=5.014
 k=1 lam=-0.9: xi=-0.1400, eta/h=-9.2043e-08 (h=0.1), -2.8778e-09 (h=0.05), order=4.999
 k=2 lam=0.5: xi=0.7143, eta/h=7.5597e-09 (h=0.1), 5.8711e-11 (h=0.05), order=7.009
 k=2 lam=-0.9: xi=-0.0857, eta/h=-2.3678e-10 (h=0.1), -1.8502e-12 (h=0.05), order=7.000
NaCl: Re=4.5989 bohr = 2.4336 A, force const=0.06093 Eh/bohr^2
reduced mass=13.9458 u, wavenumber=339.8 cm^-1, period=98.17 fs
E=-621.391505 Eh, nao=26, nocc=14, HOMO=-0.3449 Eh, LUMO=-0.0205 Eh
lam_min=-0.35502, lam_max=0.49811; finite diff. -0.35502, 0.49811
k=2: w_c=0.84342, root radius of lam_min mode at w=1: 1.7265
 w=0.97*w_c=0.81812: xi=-0.10857, SCF factor/step=0.8640, root=0.8640
 w=1.03*w_c=0.86873: xi=-0.17714, SCF factor/step=1.1277, root=1.1277
prescribed vibration: A=0.002 bohr; errors are Frobenius norms relative to |D1|
k=0: w=0.6667, xi from 0.0967 to 0.6654, max root radius=0.8157
 N=16 h=6.136 fs th=0.3927: even 1.6612e-01 (T 1.6612e-01), odd 9.3245e-02 (T 9.3245e-02)
 N=32 h=3.068 fs th=0.1963: even 3.9447e-02 (T 3.9447e-02), odd 8.3337e-03 (T 8.3337e-03)
 odd order 16->32: 3.48; h=1 fs th=0.0640: even 4.074e-03, odd 2.627e-04
k=1: w=0.6000, xi from 0.1870 to 0.6989, max root radius=0.9205
 N=16 h=6.136 fs th=0.3927: even 1.2205e-01 (T 1.2205e-01), odd 7.3888e-03 (T 7.3888e-03)
 N=32 h=3.068 fs th=0.1963: even 2.4666e-02 (T 2.4666e-02), odd 1.8446e-04 (T 1.8446e-04)
 odd order 16->32: 5.32; h=1 fs th=0.0640: even 2.466e-03, odd 6.455e-07
k=2: w=0.5714, xi from 0.2257 to 0.7132, max root radius=0.9657
 N=16 h=6.136 fs th=0.3927: even 9.7793e-02 (T 9.7793e-02), odd 4.5608e-04 (T 4.5609e-04)
 N=32 h=3.068 fs th=0.1963: even 2.0950e-02 (T 2.0950e-02), odd 3.0452e-06 (T 3.0453e-06)
 odd order 16->32: 7.23; h=1 fs th=0.0640: even 2.138e-03, odd 1.147e-09
|D1|/A=0.2700 per bohr
```
